# Why WKB tunnelling conductance does not map the bulk density of states: a numerical check

```python
"""
Result under test: in the independent-electron WKB model the tunnelling
conductance contains exp(-2S), without a multiplying band density of states,
because at fixed transverse wave vector density times velocity is constant.
Energies are in eV, lengths in nm, wave vectors in 1/nm.
C = 2m/hbar^2; D = band depth below the Fermi level; phi = barrier height;
d = thickness; w = interface grading length; kappa = decay constant;
q = conserved transverse wave vector; G0 = 2e^2/h.
The electrodes have the free-electron mass. Junction inputs are rough values.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

C = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18
G0 = 2 * sc.e**2 / sc.h
PHI, THICK, D_AL, D_AG = 2.0, 1.0, 11.7, 5.5


def gauss(lo, hi, n):
    t, weight = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (t + 1) / 2, weight * (hi - lo) / 2


def potential(x, DL, DR, phi, d, w):
    left = 0.5 * (1 - np.tanh(x / (2 * w)))
    right = 0.5 * (1 + np.tanh((x - d) / (2 * w)))
    return phi - (phi + DL) * left - (phi + DR) * right


def scattering_T(E, DL, DR, phi, d, w):
    """Transmission from integration of the Schroedinger equation."""
    kL, kR = math.sqrt(C * (E + DL)), math.sqrt(C * (E + DR))

    def rhs(x, y):
        left = 0.5 * (1 - math.tanh(x / (2 * w)))
        right = 0.5 * (1 + math.tanh((x - d) / (2 * w)))
        U = phi - (phi + DL) * left - (phi + DR) * right
        return np.array([y[1], C * (U - E) * y[0]])

    sol = solve_ivp(rhs, (d + 25 * w, -25 * w),
                    np.array([1.0 + 0j, 1j * kR]), method="DOP853",
                    rtol=1e-9, atol=1e-11, max_step=0.05)
    assert sol.success
    psi, dpsi = sol.y[:, -1]
    incident = (psi + dpsi / (1j * kL)) / 2
    return kR / (kL * abs(incident)**2)


def wkb_T(E, DL, DR, phi, d, w):
    def height(x):
        return float(potential(x, DL, DR, phi, d, w) - E)
    x1 = brentq(height, -25 * w, d / 2)
    x2 = brentq(height, d / 2, d + 25 * w)
    angle, weight = gauss(0, np.pi, 240)
    half = (x2 - x1) / 2
    x = (x1 + x2) / 2 - half * np.cos(angle)
    gap = np.maximum(potential(x, DL, DR, phi, d, w) - E, 0)
    action = np.sum(weight * half * np.sin(angle) * np.sqrt(C * gap))
    return math.exp(-2 * action)


def abrupt_T(kL, kR, kappa, d):
    den = (kappa**2 * (kL + kR)**2
           + (kappa**2 + kL**2) * (kappa**2 + kR**2)
           * np.sinh(kappa * d)**2)
    return 4 * kL * kR * kappa**2 / den


def closed_G(phi, d, depth, mass=1.0):
    """Zero-temperature WKB conductance per area, S/nm^2."""
    k0 = np.sqrt(C * mass * phi)
    kc = np.sqrt(k0**2 + C * depth)
    return G0 / (8 * np.pi * d**2) * (
        (1 + 2 * k0 * d) * np.exp(-2 * k0 * d)
        - (1 + 2 * kc * d) * np.exp(-2 * kc * d))


def wkb_current(V, DL, DR, phi=PHI, d=THICK):
    """Current per area from energy, wave-vector and action quadratures."""
    energies, we = gauss(-V, 0, 12)
    x, wx = gauss(0, d, 12)
    total = 0.0
    for E, weight in zip(energies, we):
        qmax = math.sqrt(C * min(DL + E, DR + E + V))
        q, wq = gauss(0, qmax, 100)
        local = C * (phi - V * x[None, :] / d - E) + q[:, None]**2
        action = np.sqrt(local) @ wx
        total += weight * np.sum(wq * q * np.exp(-2 * action))
    return G0 * total / (2 * np.pi)


def abrupt_G(DL, DR):
    qmax = math.sqrt(C * min(DL, DR))
    angle, weight = gauss(0, np.pi / 2, 160)
    q = qmax * np.sin(angle)
    kL = np.sqrt(np.maximum(C * DL - q**2, 0))
    kR = np.sqrt(np.maximum(C * DR - q**2, 0))
    T = abrupt_T(kL, kR, np.sqrt(C * PHI + q**2), THICK)
    return G0 * np.sum(weight * qmax * np.cos(angle) * q * T) / (2 * np.pi)


# Any band: count levels on a ring, and get velocity from momentum.
cell, coupling, nk = 0.4, 0.5, 40000
recip = 2 * np.pi / cell * np.arange(-3, 4)
offdiag = coupling * (np.eye(7, k=1) + np.eye(7, k=-1))
kgrid = (np.arange(nk) + 0.5) / nk * np.pi / cell
ham = np.zeros((nk, 7, 7)) + offdiag
ham[:, np.arange(7), np.arange(7)] = (kgrid[:, None] + recip)**2 / C
band = np.linalg.eigvalsh(ham)[:, 0]
del ham
print("Periodic band, right-movers per spin:")
for fraction in (0.5, 0.95):
    k = fraction * np.pi / cell
    ev, vec = np.linalg.eigh(np.diag((k + recip)**2 / C) + offdiag)
    hbar_v = 2 / C * np.sum(vec[:, 0]**2 * (k + recip))
    count = np.count_nonzero(abs(band - ev[0]) < 0.005)
    density = count / (2 * nk * cell * 0.01)
    product = 2 * np.pi * hbar_v * density
    assert abs(product - 1) < 0.02  # finite level count and energy window
    print(f" k/zone edge={fraction:.2f}: DOS={density:.4f} /(eV nm)")
    print(f"  hbar*v={hbar_v:.4f} eV nm; h*v*DOS={product:.4f}")

# Transfer element and level density from the spectrum of two joined boxes.
print("Joined boxes, depth 5.5 eV, d=0.8 nm, w=0.05 nm:")
box_elements = []
for length in (10.0, 20.0):
    d, w, step = 0.8, 0.05, 0.01
    n = int(round((2 * length + d) / step)) - 1
    x = d / 2 + (np.arange(n) - (n - 1) / 2) * step
    U = potential(x, D_AG, D_AG, PHI, d, w)
    ev = eigh_tridiagonal(U + 2 / (C * step**2),
                          -np.ones(n - 1) / (C * step**2),
                          eigvals_only=True, select="i",
                          select_range=(0, int(9.5 * length) // 2 * 2 - 1))
    mean = (ev[0::2] + ev[1::2]) / 2
    j = int(np.argmin(abs(mean)))
    assert 0 < j < len(mean) - 1
    M = (ev[2 * j + 1] - ev[2 * j]) / 2
    rho = 2 / (mean[j + 1] - mean[j - 1])
    from_levels = 4 * np.pi**2 * M**2 * rho**2
    from_waves = scattering_T(mean[j], D_AG, D_AG, PHI, d, w)
    assert abs(from_levels / from_waves - 1) < 0.03  # grid and spacing
    box_elements.append(M)
    print(f" L={length:.0f} nm: E={mean[j]:.4f} eV, M={M*1e3:.4f} meV")
    print(f"  DOS={rho:.3f} /eV; 4pi^2 M^2 DOS^2={from_levels:.4e}")
    print(f"  scattering transmission={from_waves:.4e}")
assert box_elements[1] < 0.7 * box_elements[0]

# Graded interfaces: ratio of true transmission to exp(-2S).
print("True transmission / exp(-2S), left depth 11.7 eV:")
errors = []
for w, d in ((0.1, 1.0), (0.3, 3.0)):
    ratios = [scattering_T(0, D_AL, D, PHI, d, w)
              / wkb_T(0, D_AL, D, PHI, d, w) for D in (11.7, 5.5, 1.5)]
    errors.append(max(abs(r - 1) for r in ratios))
    print(f" w={w:.1f}, d={d:.1f} nm; right depth 11.7, 5.5, 1.5 eV:")
    print("  " + ", ".join(f"{r:.4f}" for r in ratios))
assert errors[0] < 0.20 and errors[1] < 0.08
assert errors[1] < 0.5 * errors[0]
print(f" 1D DOS ratio, depth 1.5 to 11.7 eV: {math.sqrt(11.7/1.5):.3f}")
edge_ratio = (scattering_T(0, D_AL, 0.001, PHI, 1, 0.1)
              / wkb_T(0, D_AL, 0.001, PHI, 1, 0.1))
assert edge_ratio < 0.5
print(f" Right depth 0.001 eV, w=0.1 nm: ratio={edge_ratio:.4f}")

# Abrupt barrier: wave integration and local density at the interface.
k0 = math.sqrt(C * PHI)
kL, kR = math.sqrt(C * D_AL), math.sqrt(C * D_AG)
T_abrupt = abrupt_T(kL, kR, k0, THICK)
T_waves = scattering_T(0, D_AL, D_AG, PHI, THICK, 0.002)
assert abs(T_waves / T_abrupt - 1) < 0.02  # small finite grading
side = []
for depth in (D_AL, D_AG):
    step = 0.01
    x = (np.arange(-2000, 200) + 0.5) * step
    U = np.where(x < 0, -depth, PHI)
    ev, vec = eigh_tridiagonal(U + 2 / (C * step**2),
                               -np.ones(len(x) - 1) / (C * step**2),
                               select="v", select_range=(-0.8, 0.8))
    surface = ((vec[1999] + vec[2000]) / 2)**2 / step
    local_dos = surface / np.gradient(ev)
    factor = 4 * np.pi * np.sqrt(C * (PHI - ev)) / C * local_dos
    side.append(np.interp(0, ev, factor))
T_local = side[0] * side[1] * math.exp(-2 * k0 * THICK)
assert abs(T_local / T_abrupt - 1) < 0.02  # finite grid
print(f"Abrupt 11.7/5.5 eV: T={T_abrupt:.4e}, from LDOS={T_local:.4e}")
print(f" Interface factors: {side[0]:.4f}, {side[1]:.4f}")

# Conductance formula against the full current quadrature.
for depth in (D_AL, D_AG, 0.1):
    numerical = wkb_current(1e-5, D_AL, depth) / 1e-5
    assert abs(numerical / closed_G(PHI, THICK, depth) - 1) < 1e-3
G_al = closed_G(PHI, THICK, D_AL)
G_ag = closed_G(PHI, THICK, D_AG)
G_pocket = closed_G(PHI, THICK, 0.1)
half_q = brentq(lambda q: closed_G(PHI, THICK, q*q/C) / G_al - 0.5, 0.1, 10)
cone = math.sqrt(k0 * math.log(2) / THICK)
assert abs(half_q / cone - 1) < 0.10  # leading small-q approximation
print(f"Example: phi={PHI:.1f} eV, d={THICK:.1f} nm, kappa0={k0:.4f} /nm")
print(f" Fermi k: {kL:.3f} (11.7 eV), {kR:.3f} (5.5 eV) /nm")
print(f" exp(-2 kappa0 d)={math.exp(-2*k0*THICK):.4e}")
print(f" G/A={G_al*1e12:.3f} uS/um^2; RA={1e-6/G_al:.4e} ohm um^2")
print(f" Half-conductance q={half_q:.3f}; estimate={cone:.3f} /nm")
print(f" Lost by 5.5 eV disc cutoff: {1-G_ag/G_al:.3e}")
print(f" Pocket depth 0.1 eV: WKB G relative to 11.7 eV={G_pocket/G_al:.4f}")

abrupt_ratio = abrupt_G(D_AL, D_AG) / abrupt_G(D_AL, D_AL)
assert abs(G_ag / G_al - 1) < 1e-4 and abrupt_ratio > 1.1
print("Change right depth 11.7 to 5.5 eV; conductance ratio:")
print(f" WKB={G_ag/G_al:.6f}; abrupt={abrupt_ratio:.4f}")
print(f" Bulk 3D DOS prediction={math.sqrt(D_AG/D_AL):.4f}")
slope_wkb = math.log2(closed_G(PHI, THICK, 2e-4)
                      / closed_G(PHI, THICK, 1e-4))
slope_abrupt = math.log2(abrupt_G(D_AL, 2e-4) / abrupt_G(D_AL, 1e-4))
assert abs(slope_wkb - 1) < 0.01 and abs(slope_abrupt - 1.5) < 0.01
print(f"3D edge exponents: WKB={slope_wkb:.4f}, abrupt={slope_abrupt:.4f}")

# Differential conductance with the bias tilting the barrier.
bias, dv, rises = 0.3, 0.005, []
for depth in (D_AL, D_AG):
    diff = (wkb_current(bias + dv, D_AL, depth)
            - wkb_current(bias - dv, D_AL, depth)) / (2 * dv)
    rises.append(diff / closed_G(PHI, THICK, depth))
assert abs(rises[0] / rises[1] - 1) < 1e-4 and rises[0] > 1.05
print("dJ/dV at 0.3 V relative to zero bias; right depth 11.7, 5.5 eV:")
print(f" WKB={rises[0]:.5f}, {rises[1]:.5f}")
print(f" Bulk DOS prediction={math.sqrt(1+bias/D_AL):.5f}, "
      f"{math.sqrt(1+bias/D_AG):.5f}")

# Sizes of omitted effects for the same junction.
temperature = 300.0
kT = sc.k * temperature / sc.e
E, we = gauss(-20 * kT, 20 * kT, 200)
thermal = np.sum(we * closed_G(PHI - E, THICK, D_AL + E)
                 / (4 * kT * np.cosh(E / (2 * kT))**2)) / G_al
roughness = 0.1
t, wt = np.polynomial.hermite.hermgauss(12)
rough = np.sum(wt * closed_G(PHI, THICK + math.sqrt(2) * roughness * t,
                            D_AL)) / math.sqrt(np.pi) / G_al
barrier_mass = 0.4
light = closed_G(PHI, THICK, D_AL, barrier_mass) / G_al
eps_r = 3.0
x = (np.arange(2000) + 0.5) * THICK / 2000
order = np.arange(1, 401)[:, None]
images = 1 / (2 * x) + np.sum(
    order * THICK / ((order * THICK)**2 - x**2) - 1 / (order * THICK), axis=0)
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
image_U = -coulomb / (2 * eps_r) * images
q, wq = gauss(0, kL, 100)
local = np.maximum(C * (PHI + image_U) + q[:, None]**2, 0)
action = THICK * np.mean(np.sqrt(local), axis=1)
image = G0 * np.sum(wq * q * np.exp(-2 * action)) / (2 * np.pi) / G_al
field, breakdown = bias / THICK * 10, 10.0
print("Omitted effects: factor multiplying zero-bias WKB G:")
print(f" Abrupt interfaces, both 11.7 eV: {abrupt_G(D_AL,D_AL)/G_al:.3f}")
print(f" Temperature {temperature:.0f} K: {thermal:.4f}")
print(f" Thickness standard deviation {roughness:.1f} nm: {rough:.3f}")
print(f" Barrier mass {barrier_mass:.1f} electron masses: {light:.2f}")
print(f" Image force, relative permittivity {eps_r:.1f}: {image:.2f}")
print(f" Image energy at mid-barrier: {np.interp(0.5,x,image_U):.4f} eV")
print(f"Field at {bias:.1f} V: {field:.2f} MV/cm; rough breakdown input: "
      f"{breakdown:.0f} MV/cm")
print("ALL CHECKS PASSED")
```

It prints:

```
Periodic band, right-movers per spin:
 k/zone edge=0.50: DOS=0.5531 /(eV nm)
  hbar*v=0.2877 eV nm; h*v*DOS=0.9997
 k/zone edge=0.95: DOS=0.7094 /(eV nm)
  hbar*v=0.2255 eV nm; h*v*DOS=1.0051
Joined boxes, depth 5.5 eV, d=0.8 nm, w=0.05 nm:
 L=10 nm: E=0.1335 eV, M=0.6185 meV
  DOS=3.533 /eV; 4pi^2 M^2 DOS^2=1.8854e-04
  scattering transmission=1.8829e-04
 L=20 nm: E=0.0293 eV, M=0.2659 meV
  DOS=7.036 /eV; 4pi^2 M^2 DOS^2=1.3820e-04
  scattering transmission=1.3804e-04
True transmission / exp(-2S), left depth 11.7 eV:
 w=0.1, d=1.0 nm; right depth 11.7, 5.5, 1.5 eV:
  0.9165, 0.9707, 1.1157
 w=0.3, d=3.0 nm; right depth 11.7, 5.5, 1.5 eV:
  0.9695, 0.9874, 1.0346
 1D DOS ratio, depth 1.5 to 11.7 eV: 2.793
 Right depth 0.001 eV, w=0.1 nm: ratio=0.2441
Abrupt 11.7/5.5 eV: T=1.2720e-06, from LDOS=1.2678e-06
 Interface factors: 1.4085, 1.7678
Example: phi=2.0 eV, d=1.0 nm, kappa0=7.2453 /nm
 Fermi k: 17.524 (11.7 eV), 12.015 (5.5 eV) /nm
 exp(-2 kappa0 d)=5.0916e-07
 G/A=24.315 uS/um^2; RA=4.1127e+04 ohm um^2
 Half-conductance q=2.345; estimate=2.241 /nm
 Lost by 5.5 eV disc cutoff: 2.397e-06
 Pocket depth 0.1 eV: WKB G relative to 11.7 eV=0.2847
Change right depth 11.7 to 5.5 eV; conductance ratio:
 WKB=0.999998; abrupt=1.2292
 Bulk 3D DOS prediction=0.6856
3D edge exponents: WKB=0.9997, abrupt=1.4997
dJ/dV at 0.3 V relative to zero bias; right depth 11.7, 5.5 eV:
 WKB=1.15179, 1.15179
 Bulk DOS prediction=1.01274, 1.02691
Omitted effects: factor multiplying zero-bias WKB G:
 Abrupt interfaces, both 11.7 eV: 2.237
 Temperature 300 K: 1.0137
 Thickness standard deviation 0.1 nm: 3.434
 Barrier mass 0.4 electron masses: 134.91
 Image force, relative permittivity 3.0: 47.52
 Image energy at mid-barrier: -0.3327 eV
Field at 0.3 V: 3.00 MV/cm; rough breakdown input: 10 MV/cm
ALL CHECKS PASSED
```
